# Why anodisation porosifies heavily doped n-GaN and spares lightly doped layers

## What dimensions already fix

Consider a flat n-type GaN surface in an electrolyte, in the dark. The applied bias bends the bands upward towards the surface by a voltage \(V\). In a layer emptied of electrons, the donor density \(N\) and permittivity \(\varepsilon\) enter Poisson's equation only through

\[
K=\frac{qN}{\varepsilon},
\]

where \(q>0\) is the elementary charge. \(K\) has the unit V/m². If the thermal voltage is neglected beside \(V\), the only length that can be built from \(K\) and \(V\) is \(\sqrt{V/K}\), and the only field is \(\sqrt{VK}\). At fixed \(V\), the depletion width therefore varies as \(N^{-1/2}\) and the peak field as \(N^{1/2}\).

Dissolving GaN takes holes, which n-type material lacks. One source is the tunnelling of valence electrons into the conduction band, each leaving a hole. The tunnelling exponent is a decay constant, of order \(\sqrt{mE_g}/\hbar\) for band-edge mass \(m\) and gap \(E_g\), times a path length. At fixed \(V\) and \(E_g\) every length in the barrier scales as \(\sqrt{V/K}\), so the exponent also scales as \(N^{-1/2}\). A hundredfold change of doping changes the field tenfold, but it multiplies by ten a number that stands in an exponential.

What remains is to find the size of that exponent and to weigh tunnelling against avalanche, geometry and stray hole sources. The example compares \(N=10^{19}\) and \(10^{17}\ \mathrm{cm^{-3}}\) at the same \(V=10\) V and 300 K. The material parameters are rough values for GaN: \(E_g=3.4\) eV, relative permittivity 10.4, and \(m=0.2\,m_0\), with \(m_0\) the free-electron mass.

## First contribution: width and field

Let \(x\) run from the surface into the semiconductor, and let \(\phi(x)\) be the upward band bending in volts, relative to the neutral interior. An electron's energy is \(-q\) times the electrostatic potential, so \(\phi\) is minus that potential. The positive donor charge then gives \(\phi''=+K\). At the depletion edge \(x=W\) both \(\phi\) and \(\phi'\) vanish, hence

\[
\phi(x)=\tfrac12K(W-x)^2,\qquad F(x)=-\phi'(x)=K(W-x).
\]

\(F\) is the field magnitude. Setting \(\phi(0)=V\) yields

\[
W=\sqrt{\frac{2V}{K}},\qquad F_m=KW=\sqrt{2KV}=\frac{2V}{W}.
\]

Eliminating \(W-x\) gives a relation needed below: \(F=\sqrt{2K\phi}\).

For the heavy layer \(W=33.9\) nm, so \(F_m=20\ \mathrm V/33.9\ \mathrm{nm}=5.90\) MV/cm. For the light layer \(W=339\) nm and \(F_m=0.590\) MV/cm. The areas under the two field profiles are equal, because both equal \(V\); the heavy layer packs the same voltage into a tenth of the distance.

The direction of bending matters too. Valence electrons near the surface are raised in energy. If \(qV>E_g\), some face conduction states deeper inside at the same energy. They can tunnel inward, and the holes they leave are driven by the field to the surface, where they can take part in dissolution.

## Second contribution: the tunnelling exponent

Let \(u\) be the energy separation from midgap along the path. A symmetric two-band model has

\[
u^2=\frac{E_g^2}{4}+E_g\frac{\hbar^2k^2}{2m},
\]

which near the band edge reduces to \(|u|\simeq E_g/2+\hbar^2k^2/2m\). Write \(E_\perp=\hbar^2k_\perp^2/2m\) for the conserved motion parallel to the surface. Inside the gap the perpendicular wavenumber is imaginary, \(k_x=i\kappa\), and

\[
\hbar^2\kappa^2=\frac{2m}{E_g}\left(a_\perp^2-u^2\right),\qquad a_\perp^2=\frac{E_g^2}{4}+E_gE_\perp .
\]

We use the leading WKB probability \(T=e^{-S}\), \(S=2\int\kappa\,dx\), with unit prefactor. In a uniform field \(|du|=qF\,dx\), so

\[
S=\frac{2}{\hbar qF}\sqrt{\frac{2m}{E_g}}\int_{-a_\perp}^{a_\perp}\!\sqrt{a_\perp^2-u^2}\,du .
\]

The integral is the area of a half-disc, \(\pi a_\perp^2/2\). Therefore

\[
S=\frac{F_0}{F}\left(1+\frac{4E_\perp}{E_g}\right),\qquad
F_0=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4q\hbar}.
\]

For the chosen mass and gap \(F_0=112.8\) MV/cm. Both layers have fields far below \(F_0\), and this makes the rate so sensitive to field.

The real field is not uniform. Label a path by the bending \(\bar\phi\) at the point where it crosses midgap, where the field is \(\bar F=\sqrt{2K\bar\phi}\). Along the path \(u=q(\phi-\bar\phi)\), and with \(y=u/(q\bar\phi)\)

\[
\frac1F=\frac1{\bar F}(1+y)^{-1/2}=\frac1{\bar F}\left(1-\frac y2+\frac{3y^2}{8}-\cdots\right).
\]

The weight \(\sqrt{a_\perp^2-u^2}\) is even in \(u\), so the linear term integrates to zero. For \(E_\perp=0\), where \(a_\perp=E_g/2\), the weighted mean of \(u^2\) is

\[
\langle u^2\rangle=\frac{\pi a_\perp^4/8}{\pi a_\perp^2/2}=\frac{a_\perp^2}{4}=\frac{E_g^2}{16}.
\]

The field to insert is thus the one where the path crosses midgap, with a small quadratic correction.

The path in the strongest field starts at the surface. There \(\phi=V\) and \(u=E_g/2\), so its midpoint has

\[
\phi_1=V-\frac{E_g}{2q},\qquad F_1=\sqrt{2K\phi_1}=F_m\sqrt{\phi_1/V},
\]

and its exponent is, through second order,

\[
B=\frac{F_0}{F_1}\left(1+\frac{3E_g^2}{128\,q^2\phi_1^2}\right).
\]

In the example \(\phi_1=8.30\) V. The heavy layer has \(F_1=5.90\sqrt{0.830}=5.37\) MV/cm and \(B=(112.8/5.374)(1.004)=21.07\). The light layer has \(F_1=0.537\) MV/cm and \(B=210.7\).

## Third contribution: how many electrons try

For one spin and one transverse state, velocity times density of states gives a particle flux \(dE/(2\pi\hbar)\) in the energy interval \(dE\). Per unit area there are \(d^2k_\perp/(2\pi)^2\) transverse states, and \(d^2k_\perp=(2\pi m/\hbar^2)\,dE_\perp\). With two spins, filled valence states and empty final states,

\[
J=\frac{2q}{2\pi\hbar}\frac{1}{4\pi^2}\frac{2\pi m}{\hbar^2}\int\!dE\!\int\!dE_\perp\,T
=A\int\!dE\!\int\!dE_\perp\,T,\qquad A=\frac{qm}{2\pi^2\hbar^3}.
\]

The transverse integral of \(e^{-4F_0E_\perp/(FE_g)}\) is \(E_gF/(4F_0)\). For the rest, use \(dE=q\,d\bar\phi\) and \(s=F_0/\bar F\). Since \(\bar F\propto\bar\phi^{1/2}\), we have \(\bar\phi=\phi_1s_1^2/s^2\) with \(s_1=F_0/F_1\), and \(|d\bar\phi|=2\phi_1s_1^2s^{-3}ds\). Leaving the small quadratic correction aside for the moment,

\[
J\simeq A\,\frac{E_gq\phi_1s_1^2}{2}\int_{s_1}^{\infty}s^{-4}e^{-s}\,ds .
\]

Extending the upper limit to infinity adds only exponentially weaker paths. Integration by parts gives \(s_1^{-4}e^{-s_1}(1-4/s_1+\cdots)\). Keeping the first term, and restoring the correction in the exponent, where it matters most,

\[
J\simeq A\,\frac{E_gq\phi_1}{2}\left(\frac{F_1}{F_0}\right)^2e^{-B}.
\]

For the heavy layer, \(A=3.2\times10^9\ \mathrm{A\,cm^{-2}\,eV^{-2}}\), \(E_gq\phi_1/2=14.1\ \mathrm{eV^2}\), \((F_1/F_0)^2=2.27\times10^{-3}\) and \(e^{-B}=7.1\times10^{-10}\). The product is 73 mA/cm².

Numerical quadrature of the WKB probability over position, \(E\) and \(E_\perp\) in the parabolic barrier gives 56 mA/cm², or 0.77 of the closed form. For the light layer the ratio is 0.90. Two effects explain most of the shortfall. One is the series that begins with \(-4/s_1\): its first term is \(-19\%\) for the heavy layer and \(-2\%\) for the light one, and the whole series gives \(-15\%\) and \(-2\%\). The other is that transverse motion widens the barrier, pushing the midpoint of the surface path inward by about \(E_\perp/q\) in bending. This adds \(s_1E_\perp/(2q\phi_1)\) to the exponent, a fraction \(E_g/(8q\phi_1)\simeq5\%\) of its existing \(E_\perp\) term, and lowers both currents by about 5%.

## Weighing the two layers

At equal \(\phi_1\), the closed form gives the current ratio

\[
\frac{J_{\rm heavy}}{J_{\rm light}}\simeq
\underbrace{\left(\frac{5.37}{0.537}\right)^2}_{10^2}\;
\underbrace{e^{210.74-21.07}}_{10^{82.4}} .
\]

The algebraic part supplies two decades and the exponent more than eighty. The full integral gives 84.3 decades, with a light-layer current of about \(10^{-86}\) A/cm². That is no prediction of a measurable current. It says that, as long as the surface is flat, band-to-band tunnelling can be struck off the list of hole sources for this layer, and that whatever etches it must be something else.

To turn current into material removed, assume three holes per GaN unit. With \(n=4.37\times10^{22}\ \mathrm{cm^{-3}}\) units, the equivalent flat etch rate is

\[
v=\frac{J}{3qn}.
\]

This is 28.5 nm/min at 1 mA/cm², and about 1600 nm/min for the heavy layer's 56 mA/cm². The latter is the rate if every hole dissolves material and nothing else limits the current; it is not a predicted pore speed.

## Fourth contribution: avalanche

A carrier in a strong field can also create pairs by impact. Let electrons and holes have the same ionisation coefficient \(\alpha=a\,e^{-b/F}\). A pair born at \(x\) sends its electron to \(W\) and its hole to 0, so together they cross the whole layer. The mean number of new pairs per pair is then independent of the birthplace:

\[
I=\int_0^W\alpha\,dx=aW\int_0^1e^{-b/(F_my)}dy=aW\int_1^\infty\frac{e^{-bt/F_m}}{t^2}dt=aW\,E_2(b/F_m),
\]

with \(y=1-x/W\), \(t=1/y\), and \(E_2\) the exponential integral of order two. Successive generations add up to \(1+I+I^2+\cdots=1/(1-I)\), which diverges at \(I=1\).

With rough coefficients \(a=5\times10^5\ \mathrm{cm^{-1}}\) and \(b=14\) MV/cm, the heavy layer has \(I=0.04\) and the light layer \(3\times10^{-11}\). At 10 V avalanche also favours heavy doping, because the tenfold longer path in the light layer cannot make up for the exponential. With these coefficients it adds at most about 4% to the heavy layer's holes from tunnelling: a tunnelling event leaves its hole and electron already separated by the barrier, so together they cross less than the whole layer. Breakdown at this bias is therefore of the Zener type in this model. The 4% is only as good as the rough coefficients, and these are on the low side: published measured electron and hole coefficients for GaN put the breakdown integral of the heavy layer at roughly 0.35 to 0.85 and add about 15 to 45% to the tunnelling current in the same local treatment, so the layer is much closer to avalanche than \(I=0.04\) suggests; but as long as \(I<1\), avalanche multiplies the tunnelling current and cannot sustain itself. The local law for \(\alpha\) also ignores the distance a carrier needs to gain at least the gap energy, a real restriction when only 10 V is available.

## Where the contrast begins and ends

Take 1 mA/cm² as a working threshold. The full integral reaches it in the heavy layer at \(V=7.9\) V; the last two volts up to 10 V multiply the current by 56. With \(V\) held at 10 V, the threshold falls at \(N=7.2\times10^{18}\ \mathrm{cm^{-3}}\). The boundary is steep, yet it is a boundary in both bias and doping.

The light layer is not immune. Its tunnelling current reaches 1 mA/cm² at about 450 V, and the avalanche condition \(I=1\) is met at about 540 V. That order comes from the low coefficients used here. Published measured coefficients for GaN give avalanche breakdown at about 290 to 380 V, at peak fields of 3.2 to 3.6 MV/cm, where tunnelling still supplies less than 0.1 mA/cm²; in a real flat light layer avalanche is expected to come first. If the threshold meant a fixed \(F_1\), then \(\phi_1\) would scale as \(1/N\) and rise a hundredfold. The actual rise is \((449-1.7)/(7.88-1.7)\simeq72\), since the prefactor grows with \(\phi_1\) and a slightly weaker field suffices.

## Why pores, and not uniform removal

A hole supply explains dissolution but not the survival of walls between pores. Consider a long wall of thickness \(t\), depleted throughout, with electrolyte on both sides. By symmetry the field vanishes at its centre, so the bending from centre to surface is \(K(t/2)^2/2=Kt^2/8\). If this is less than \(E_g/q\), no valence state at the wall surface lines up with a conduction state inside the wall on a path straight across. The limiting thickness is

\[
t_w=\sqrt{\frac{8E_g}{qK}}=2W\sqrt{\frac{E_g}{qV}}=67.8\ \mathrm{nm}\times\sqrt{0.34}=39.5\ \mathrm{nm}.
\]

Between round pores the limit is lower. For a pore of radius \(r_p\) in a cylindrical cell of radius \(R_c\), with no field crossing the cell edge, the bending from edge to pore is \(K[\tfrac12R_c^2\ln(R_c/r_p)-\tfrac14(R_c^2-r_p^2)]\). For \(r_p=10\) nm it reaches 3.4 V at a wall thickness \(2(R_c-r_p)\) of about 33 nm. This is an estimate for the round cell; in a real array the material at the corners between pores adds donor charge, so the narrowest part of the wall must be thinner still.

Walls thinner than the limit for their shape cannot supply holes straight across themselves, while pore bottoms, which face thick material, still can. The limit marks where tunnelling straight across becomes possible, not where it matters: a flat wall 45 nm thick supplies only about \(10^{-10}\) A/cm², and 1 mA/cm² needs the 7.9 V of bending found above, a thickness near 60 nm. This argument does not cover holes that drift or diffuse in from elsewhere.

## Geometry can undo the selectivity

Curvature concentrates the field. A useful measure is the mean field over the first 3.4 V of band drop, the stretch through which a surface electron must tunnel. For flat surfaces it is 5.35 MV/cm (heavy) and 0.535 MV/cm (light).

As a severe case, put a hemispherical pit of radius \(r_0\) in a light layer whose remaining surface is insulating. Depletion extends to a radius \(R\), and Gauss's law gives

\[
F(r)=\frac K3\left(\frac{R^3}{r^2}-r\right),
\]

\[
\int_{r_0}^{r}F\,dr'=\frac K3\left[R^3\left(\frac1{r_0}-\frac1r\right)-\frac{r^2-r_0^2}{2}\right].
\]

\(R\) follows from setting the total drop at \(r=R\) to 10 V. For \(r_0=10\) nm, solving for the radius where the drop is 3.4 V gives a mean field of 7.95 MV/cm, above that of the flat heavy layer. The two are equal at \(r_0=15.9\) nm. These are upper limits, for a surface that lets no field through. Even a very thick film leaks, because the electrolyte channel through it collects field lines: for a 1 µm film and \(r_0=10\) nm the mean field is about 6.7 MV/cm at film permittivity 3.9, 6.0 at 7 and 5.5 at 10, and the matching radius shrinks accordingly. An isolated opening of about 10 nm radius in a thick film can thus still break down light material at 10 V. Electrolyte above a thin film acts as a gate: it depletes the material beneath and screens the opening.

If the surrounding surface is bare and wetted, it shares the pit's potential and screens it. For \(r_0\ll W\) the donor charge near the pit is negligible, and the potential \(F_mz(1-r_0^3/r^3)\), with \(z\) the depth, is zero on both plane and hemisphere. Its slope at the pit bottom is \(3F_m\), or 1.8 MV/cm for the light layer, but this enhancement fades within a distance comparable with \(r_0\). For \(r_0=10\) nm the mean field over the first 3.4 V is only about 0.63 MV/cm, and the tunnelling exponent is about 184. A deep, narrow pit is not covered by this estimate.

A third case is a front of pores that has crossed a heavy layer and gone some tens of nanometres into a light one, so that the donor charge in the heavy walls behind it can be left out. Take tips of radius 10 nm, all at the same depth, each in a cylindrical cell of radius 25 nm, with no field entering the pore walls. A finite-volume solution of Poisson's equation gives a mean field of about 0.68 MV/cm over the same 3.4 V drop (it moves by about 0.01 MV/cm with the treatment of the curved boundary), only about 27% above the flat light value. The reason is flux: each tip can collect only the field lines of its own cell. The average enhancement over its surface is at most about \(\pi(25)^2/[2\pi(10)^2]\simeq3.1\), and it fades within a distance comparable with the cell size, while \(W=339\) nm. A dense, level front therefore raises the light layer's field far less than an isolated pit in a thick insulating film does. The tunnelling exponent at the tips is about 170 instead of 211: the current gains many decades but remains negligible. Letting field lines end on wetted pore sidewalls 30 nm deep lowers the mean field to about 0.63 MV/cm and raises the exponent to about 183. These numbers do not cover tips that have only just reached the light layer, where the charge in the nearby heavy walls strengthens the field further.

## The smaller weights, and the real process

The depletion charge \(\varepsilon F_m\) is 5.4 µC/cm² in the heavy layer. With a rough Helmholtz capacitance of 10 µF/cm², 0.54 V drops in the electrolyte's double layer, against 0.05 V for the light layer. Reducing the heavy layer's bending by that amount lowers its current from 56 to 24 mA/cm². Equal cell voltage is thus not quite equal band bending.

The heavy layer's Fermi energy, 0.085 eV above the band edge, is small beside 10 eV. The valence states at its surface are confined by the field, with a first level 0.4 to 0.9 eV below the band edge depending on the boundary condition; summing over levels instead of a continuum changes the current by a factor between about 0.4 and 1.2. Donors are discrete, about 4.6 nm apart; the field of one donor at half that distance is 0.26 MV/cm, and if it added along the whole path the rate would rise 2.6 times.

The material parameters weigh more. Changing the mass to \(0.25\,m_0\) cuts the heavy current to 4.8 mA/cm², and a gap of 3.3 eV raises it to 162 mA/cm². GaN has several anisotropic valence bands, which one mass cannot represent, so the absolute current may be wrong by orders of magnitude. The contrast is far larger than that.

For the light layer other sources decide. A midgap trap splits the path into two steps, each with about half the exponent, or 105. At 300 K heat can lift the electron part of the way before it tunnels, which lowers the combined exponent to about 63; even that leaves a negligible current. In the heavy layer, by contrast, halving the exponent leaves only about 10.5, so traps there may rival or exceed the direct tunnelling current and lower the threshold. Stray ultraviolet light of 1 µW/cm² at the gap energy, with one collected hole per photon, gives 0.29 µA/cm² and 0.008 nm/min: tiny, yet vastly more than tunnelling supplies in the flat light layer.

In a real cell, part of the voltage is lost in resistances, which lowers the bending. Real layers also depart from the smooth, uniform surface assumed here: they contain dislocations and pits. How much this matters depends on the geometry: in the severe case above, a 10 nm pit in a surface otherwise covered by a thick insulator, the light layer's mean tunnelling field rises from 0.535 to between about 5.5 and 7.95 MV/cm, depending on how much field the film lets through. The design rule that follows is conditional: choose a bias only a little above the heavy layer's threshold, which is better measured than computed, keep the process dark, and keep isolated sharp openings away from the layers to be spared. The light layer's flat-surface threshold of several hundred volts is not a safe upper limit. Pits can lower it greatly, and long before it is reached the heavy layer's hole supply outgrows anything the cell can carry, so that other steps control the etching.
